\section*{How large can the doubly resonant $\chi^{(2)}_{zzz}$ of a polar quantum well be?}

\textbf{Question.} I am modelling a polar GaN/AlN quantum well pumped at a vacuum wavelength of 2000 nm. Its three lowest conduction levels are equally spaced, so that the pump and its second harmonic are both resonant. The susceptibility then contains the product $z_{12}z_{23}z_{31}$, which depends on the shape of the well. Is there an upper bound on this product for every shape, and how does it depend on wavelength and effective mass? I would like to see the susceptibility and the bound derived in two independent ways.

\subsection*{Answer: conventions and result}

The growth axis is $z$, the electron charge is $-e$ with $e>0$, and
\begin{equation}
H=\frac{p^2}{2m^*}+U(z),\qquad H|n\rangle=E_n|n\rangle,\qquad E_{nk}=E_n-E_k .
\end{equation}
Levels are numbered upwards from the lowest. The mass $m^*$ is the same in well and barrier. The bound eigenfunctions are chosen real, so $z_{nk}=\langle n|z|k\rangle$ is real and symmetric. All electrons, with volume density $N$, are in level 1.

The field inside the well is $\mathcal E e^{-i\omega t}+\text{c.c.}$ along $z$, and the second-harmonic polarisation is $\varepsilon_0\chi^{(2)}_{zzz}\mathcal E^2e^{-2i\omega t}+\text{c.c.}$ The coherence between levels $n$ and $k$ decays as $e^{-\Gamma_{nk}t/\hbar}$, so $\Gamma_{nk}$ is an energy. With
\begin{equation}
D_1=E_{21}-\hbar\omega-i\Gamma_{21},\qquad D_2=E_{31}-2\hbar\omega-i\Gamma_{31},
\end{equation}
the doubly resonant term is
\begin{equation}
\chi^{(2)}_{zzz}=-\frac{Ne^3z_{12}z_{23}z_{31}}{\varepsilon_0D_1D_2}.
\label{chi}
\end{equation}
For $E_{21}=E_{32}=\hbar\omega$ the product obeys
\begin{equation}
|z_{12}z_{23}z_{31}|\le 3^{-3/4}\,\ell^3,\qquad \ell^2=\frac{\hbar}{2m^*\omega}.
\label{bound}
\end{equation}

Both derivations of the bound use the dimensionless squares
\begin{equation}
u=\frac{z_{12}^2}{\ell^2},\qquad v=\frac{z_{23}^2}{\ell^2},\qquad w=\frac{z_{13}^2}{\ell^2}.
\end{equation}

\subsection*{Route 1: density matrix and two sum rules}

\textbf{Susceptibility.} The part of the interaction that oscillates as $e^{-i\omega t}$ is $V=ez\mathcal E e^{-i\omega t}$. The density matrix obeys
\begin{equation}
i\hbar\dot\rho_{nk}=(E_{nk}-i\Gamma_{nk})\rho_{nk}+[V,\rho]_{nk}\qquad(n\neq k).
\end{equation}
At zeroth order only $\rho_{11}=1$ is nonzero. At first order $\rho_{21}$ oscillates as $e^{-i\omega t}$, so the left side is $\hbar\omega\rho_{21}$ and
\begin{equation}
\rho_{21}=-\frac{ez_{21}\mathcal E}{D_1}e^{-i\omega t}.
\end{equation}
At second order $\rho_{31}$ oscillates as $e^{-2i\omega t}$. The path through $\rho_{21}$ gives
\begin{equation}
\rho_{31}=-\frac{ez_{32}\mathcal E e^{-i\omega t}\rho_{21}}{D_2}
=\frac{e^2z_{32}z_{21}\mathcal E^2}{D_1D_2}e^{-2i\omega t}.
\label{rho}
\end{equation}
The first-order $\rho_{32}$ vanishes because levels 2 and 3 are empty. The other paths to $\rho_{31}$ pass through $\rho_{n1}$ with $n\ge3$. Their first denominator contains $E_{n1}-\hbar\omega$, which is not resonant, so they are left out of the doubly resonant term. The coherence $\rho_{31}$ contributes $-Nez_{13}\rho_{31}$ to the polarisation. Dividing by $\varepsilon_0\mathcal E^2e^{-2i\omega t}$ gives \eqref{chi}.

\textbf{Sum rules.} From $[H,z]=-i\hbar p/m^*$ and $[z,p]=i\hbar$ follows $[z,[H,z]]=\hbar^2/m^*$. Take the expectation value in level $k$ and insert a complete set of states:
\begin{equation}
2\sum_n E_{nk}z_{nk}^2=\frac{\hbar^2}{m^*}.
\end{equation}
The sum includes the continuum, with $|z_{nk}|^2$ in place of $z_{nk}^2$. Dividing by $2\hbar\omega$ turns the right side into $\ell^2$.

For $k=1$ every term is non-negative. For $k=2$ the downward transition to level 1 is the one negative term. Dropping all states above level 3 therefore leaves
\begin{equation}
u+2w\le1,\qquad v-u\le1.
\label{two}
\end{equation}

\textbf{Maximum.} The first inequality gives $w\le(1-u)/2$ with $0\le u\le1$, and the second gives $v\le1+u$. Hence
\begin{equation}
uvw\le\tfrac12u(1+u)(1-u)=\tfrac12(u-u^3).
\end{equation}
The right side vanishes at $u=0$ and $u=1$ and is positive between them. Its derivative is zero at $u=1/\sqrt3$, where it has its maximum
\begin{equation}
\frac12\cdot\frac1{\sqrt3}\cdot\frac23=3^{-3/2}.
\end{equation}
Since $|z_{12}z_{23}z_{31}|=\ell^3\sqrt{uvw}$, the square root gives \eqref{bound}.

\subsection*{Route 2: kicks in the time domain}

\textbf{Susceptibility.} A field pulse $J\delta(t-t')$ multiplies the wavefunction by
\begin{equation}
e^{-iezJ/\hbar}=1-\frac{ie}{\hbar}zJ+\dots
\end{equation}
Treat the oscillating field as a succession of weak kicks. The $e^{-i\omega t}$ part contributes $J=\mathcal E e^{-i\omega t'}dt'$ at time $t'$.

The resonant sequence has one kick $1\to2$ at time $t-t_2-t_1$ and one kick $2\to3$ at time $t-t_2$. During the interval $t_1$ the coherence between levels 2 and 1 evolves, and during $t_2$ the coherence between 3 and 1. The two kicks together carry the phase factor $e^{-2i\omega t}e^{2i\omega t_2}e^{i\omega t_1}$. Summing over both intervals gives
\begin{equation}
\rho_{31}=\left(-\frac{ie}{\hbar}\right)^{2}z_{32}z_{21}\mathcal E^2e^{-2i\omega t}
\int_0^\infty e^{-iD_2t_2/\hbar}dt_2\int_0^\infty e^{-iD_1t_1/\hbar}dt_1 .
\end{equation}
The integrals converge for positive $\Gamma_{21}$ and $\Gamma_{31}$ and equal $\hbar/(iD_2)$ and $\hbar/(iD_1)$. Because $(-i)^2/i^2=1$,
\begin{equation}
\rho_{31}=\frac{e^2z_{32}z_{21}\mathcal E^2}{D_1D_2}e^{-2i\omega t}.
\end{equation}
Multiplication by $-Nez_{13}$ and division by $\varepsilon_0\mathcal E^2e^{-2i\omega t}$ again give \eqref{chi}.

\textbf{Energy taken up from one kick.} A single kick of any strength has the form $e^{iqz}$ with real $q$. It shifts $p$ by $\hbar q$ and leaves $U(z)$ unchanged. A real bound state has $\langle p\rangle=0$, so its mean energy rises by $\hbar^2q^2/(2m^*)$.

Let $M_{nk}=|\langle n|e^{iqz}|k\rangle|^2$ be the transition probabilities. For the real functions of levels 1 and 2, $M_{12}=M_{21}$. Now consider a fictitious mixture with weight 1 on level 1 and weight $r$ on level 2, where $0<r<1$. It serves to prove the inequality; the electrons of the susceptibility stay in level 1. Its energy gain is
\begin{equation}
(1-r)E_{21}M_{21}+E_{31}M_{31}+rE_{32}M_{32}+\dots=(1+r)\frac{\hbar^2q^2}{2m^*}.
\end{equation}
The omitted terms are upward transitions from levels 1 and 2 to higher states, so they are non-negative. Drop them, divide by $\hbar\omega q^2$ and let $q\to0$. In this limit $M_{nk}/q^2\to z_{nk}^2$ for $n\ne k$, and
\begin{equation}
(1-r)u+2w+rv\le1+r .
\label{mix}
\end{equation}

\textbf{Maximum without differentiation.} The three terms on the left of \eqref{mix} are non-negative. The inequality of the arithmetic and geometric means gives
\begin{equation}
2r(1-r)\,uvw\le\left(\frac{1+r}{3}\right)^3,
\qquad
uvw\le\frac{(1+r)^3}{54\,r(1-r)} .
\end{equation}
This holds for every $r$ between 0 and 1. Choose $r=2-\sqrt3$. Then $1-r=\sqrt3-1$, $1+r=\sqrt3(\sqrt3-1)$ and $(\sqrt3-1)^2=2r$, so
\begin{equation}
(1+r)^3=3\sqrt3\,(\sqrt3-1)^3=6\sqrt3\,r(1-r).
\end{equation}
Therefore $uvw\le6\sqrt3/54=3^{-3/2}$, which is \eqref{bound} again.

\subsection*{Wavelength, mass and a model well}

At double resonance $D_1D_2=-\Gamma_{21}\Gamma_{31}$. With $\omega=2\pi c/\lambda$,
\begin{equation}
|\chi^{(2)}_{zzz}|\le\frac{Ne^3}{\varepsilon_0\Gamma_{21}\Gamma_{31}}\,3^{-3/4}
\left(\frac{\hbar\lambda}{4\pi m^*c}\right)^{3/2}.
\label{final}
\end{equation}
At fixed $N$, $\Gamma_{21}$ and $\Gamma_{31}$ the bound scales as $(\lambda/m^*)^{3/2}$.

For your pump wavelength the photon energy is 0.620 eV. I take a model well with an assumed mass of 0.2 free-electron masses, an assumed density of 0.01 nm$^{-3}$ and assumed broadenings $\Gamma_{21}=\Gamma_{31}=$ 50 meV. Then $\ell=$ 0.554 nm, the product of the three matrix elements is at most 0.0747 nm$^3$, and \eqref{final} gives at most 5.41 nm/V.

A definite shape can be compared with this bound. In a symmetric well levels 1 and 3 have the same parity, so $z_{13}=0$ and the product vanishes. As a model of a polar well, take hard walls at $z=0$ and $z=L$ with a uniform internal field between them. With $x=z/L$ and energies in units of $\hbar^2/(2m^*L^2)$,
\begin{equation}
H=-\frac{d^2}{dx^2}+fx,\qquad 0<x<1 .
\end{equation}
I diagonalised this in a finite set of the sine functions of the box without field and adjusted the tilt $f$ until $E_{21}=E_{32}$. This happens at $f=$ 156. Setting the spacing equal to the photon energy fixes $L=$ 3.98 nm and an internal field of 0.470 V/nm. The product of matrix elements is 0.648 times the bound, and the susceptibility at double resonance has magnitude 3.50 nm/V. These values belong to the model.

\subsection*{What each route assumes}

\textbf{Both routes} assume:
\begin{itemize}
\item independent electrons, all in level 1, and a response of second order in the field inside the well;
\item a constant mass and a potential that depends on position alone. The in-plane kinetic energy is then the same in every level and cancels from the transition energies;
\item for the bound, that levels 1, 2 and 3 are the three lowest and are spaced by $\hbar\omega$.
\end{itemize}

\textbf{Route 1} assumes a steady state of the density matrix with a decay term for each coherence. Its bound needs a complete set of states and a convergent double-commutator sum for levels 1 and 2 separately. The constant mass enters through $[z,[H,z]]=\hbar^2/m^*$.

\textbf{Route 2} assumes exponential decay of the coherences between kicks. Its bound needs real bound states, for which $\langle p\rangle=0$ and $M_{12}=M_{21}$. The higher states are dropped while $q$ is still finite, so the limit $q\to0$ acts on three terms and no infinite sum has to be interchanged with it. The constant mass enters through the energy gain $\hbar^2q^2/(2m^*)$.

The decay constants affect the susceptibility in both routes, but neither route uses them to bound the product of matrix elements.